# Charge Compensation of a Polar Wurtzite Oxide Surface

## Problem

A wurtzite oxide film is used as a channel or as a growth template. Perpendicular to its $c$ axis it consists of alternating anion and cation planes with charge densities $-\sigma$ and $+\sigma$. A close pair of planes, called a bilayer, has internal separation $R_1$; neighbouring bilayers are separated by $R_2$. The film has $N$ complete bilayers, with an anion plane at the bottom and a cation plane at the top. Each outer atom therefore has three bonds into the film and one broken bond.

Suppose that a surface process reduces the charge magnitude on both outer planes by $\delta$. The bottom plane then carries $-(\sigma-\delta)$ and the top plane $+(\sigma-\delta)$, while all other planes are unchanged.

1. Find $R_2/R_1$ for regular tetrahedral bonding.
2. Find the value of $\delta/\sigma$ for which the potential step across the film stays bounded as $N\to\infty$.
3. Treat a film of finite thickness, and a film cut so that the long gap is outermost.
4. Show what the condition means for the electrostatic energy and for the surface atoms.
5. Evaluate the result for a ZnO film, and estimate the effects that the model omits.

Use Gaussian units in the derivation. The planes are rigid and uniformly charged, the film is neutral, and there is no external field.

## Solution

### 1. The two plane separations

Let $\mathbf b_1,\dots,\mathbf b_4$ be unit vectors along the four bonds of an atom, with $\mathbf b_1$ parallel to the $c$ axis. In a regular tetrahedron they sum to zero, and all angles between different bonds are equal. Taking the scalar product of the sum with $\mathbf b_1$ gives

$$
0=\mathbf b_1\cdot(\mathbf b_1+\mathbf b_2+\mathbf b_3+\mathbf b_4)=1+3\cos\theta,
\qquad \cos\theta=-\frac13 .
$$

If the bond length is $d$, the axial bond spans a height $d$, and each of the other three spans $d/3$. The axial bonds connect neighbouring bilayers; the three inclined bonds lie within a bilayer. Hence

$$
R_2=d,\qquad R_1=\frac d3,\qquad \frac{R_2}{R_1}=3 .
$$

The wurtzite cell contains two bilayers, so $R_1+R_2=c/2$. This gives $R_1=c/8$ and $R_2=3c/8$.

### 2. Fields, potential step and compensation

Let $z$ point upward, from the anion face to the cation face. Gauss's law says that $E_z$ increases by $4\pi q$ on crossing a plane of charge density $q$. Outside the neutral film the field is zero. Above the bottom plane it is therefore

$$
E_z^{\rm short}=-4\pi(\sigma-\delta).
$$

Crossing the next plane, of charge $+\sigma$, gives the field in the long gap:

$$
E_z^{\rm long}=-4\pi(\sigma-\delta)+4\pi\sigma=+4\pi\delta .
$$

The next anion plane subtracts $4\pi\sigma$ and restores the short-gap value. The pattern repeats until the top plane, whose charge $\sigma-\delta$ brings the field back to zero.

There are $N$ short gaps and $N-1$ long gaps. The potential above the film minus the potential below it is

$$
\begin{aligned}
V_N&=-\int E_z\,dz\\
&=4\pi\left[NR_1(\sigma-\delta)-(N-1)R_2\delta\right].
\end{aligned}
$$

For unreduced outer planes, $\delta=0$, this is $4\pi N R_1\sigma$: every added bilayer contributes the same voltage. For general fixed $\delta$, the contribution of one more bilayer is

$$
V_{N+1}-V_N=4\pi\left[R_1(\sigma-\delta)-R_2\delta\right]
=4\pi\left[R_1\sigma-(R_1+R_2)\delta\right].
$$

The step stays bounded at fixed $\delta$ if and only if this increment vanishes. The required reduction is

$$
\delta_*=\sigma\frac{R_1}{R_1+R_2}
=\sigma\frac{R_1}{R_1+3R_1}=\frac{\sigma}{4}.
$$

The outer planes keep $3\sigma/4$. The fields in the gaps have not disappeared: they are $-3\pi\sigma$ in a short gap and $+\pi\sigma$ in a long gap. Because the long gap is three times wider, the two voltages cancel over one period.

A constant step remains. Putting $\delta=\sigma/4$ and $R_2=3R_1$ into $V_N$ gives

$$
V_N=4\pi R_1\sigma\left[\frac{3N}{4}-\frac{3(N-1)}{4}\right]=3\pi R_1\sigma .
$$

It is a dipole contribution from the ends of the film and does not grow with thickness. Moving the two outer planes inward by a distance $s$ changes it by $-8\pi s(\sigma-\delta)$, since the step is $4\pi$ times the dipole moment per area. This change does not depend on $N$ for $N\ge2$. Such a relaxation therefore cannot replace charge compensation, and it leaves $\delta_*$ unchanged.

If the medium screens all fields by the same dielectric constant $\varepsilon$, then $V_N$ is divided by $\varepsilon$. The growth is slower, but it vanishes at the same $\delta_*$. Non-uniform polarization of the ions is outside this argument.

### 3. Finite films and the other cut

Now let the reduction depend on thickness, $\delta_N=\delta_*+\eta_N$. The distance between the outer planes is

$$
t=NR_1+(N-1)R_2=N(R_1+R_2)-R_2 .
$$

The step can be written $V_N=4\pi(NR_1\sigma-t\delta_N)$. Since $R_1\sigma=(R_1+R_2)\delta_*$,

$$
\begin{aligned}
V_N&=4\pi\left[N(R_1+R_2)\delta_*-t\delta_*-t\eta_N\right]\\
&=4\pi\left[R_2\delta_*-t\eta_N\right].
\end{aligned}
$$

A bounded step thus requires $t\eta_N$ to stay bounded: deviations from one quarter are allowed if they fall at least as fast as $1/N$. If the total step is required to be zero, then $\eta_N=R_2\delta_*/t$. For $R_2=3R_1$, where $t=(4N-3)R_1$,

$$
\frac{\delta_N}{\sigma}=\frac14+\frac{3}{4(4N-3)}=\frac{N}{4N-3}.
$$

This tends to one quarter for a thick film. At $N=1$ it equals one, because the step of a single pair of planes vanishes only if both are uncharged. A thin film need not meet this condition, since its uncompensated dipole costs only a finite energy.

The spacing ratio alone does not fix the answer; the position of the cut matters too. If the long gap is outermost, each outer atom has one bond into the film and three broken bonds. Exchanging $R_1$ and $R_2$ in the derivation gives

$$
\delta_*'=\sigma\frac{R_2}{R_1+R_2}=\frac{3\sigma}{4}.
$$

The outer planes now keep only $\sigma/4$. The two results describe the same net surface charge. At a compensated cation face of the first kind, the top two planes carry $-\sigma+3\sigma/4=-\sigma/4$ together. Removing the cations and leaving an anion plane with $-\sigma/4$ preserves that total, and it is the compensated face of the second kind.

### 4. Energy and atomic meaning

The energy density of the field is $E^2/8\pi$. One added bilayer, with one short and one long gap, therefore adds the energy per area

$$
\begin{aligned}
w(\delta)&=\frac{1}{8\pi}\left\{R_1[4\pi(\sigma-\delta)]^2+R_2(4\pi\delta)^2\right\}\\
&=2\pi\left[R_1(\sigma-\delta)^2+R_2\delta^2\right].
\end{aligned}
$$

Expanding the bracket gives $(R_1+R_2)\delta^2-2R_1\sigma\delta+R_1\sigma^2$. With $R_1\sigma=(R_1+R_2)\delta_*$, completing the square gives

$$
w(\delta)=2\pi(R_1+R_2)(\delta-\delta_*)^2
+2\pi\sigma^2\frac{R_1R_2}{R_1+R_2}.
$$

The last term is the field energy of a bilayer in a crystal without a mean field. It belongs to the bulk. The first term is an excess repeated in every bilayer, so the energy assigned to the surfaces grows in proportion to $N$ unless $\delta=\delta_*$. In this sense the reduction stabilises the termination: it removes an electrostatic divergence. It does not determine which atomic arrangement has the lowest free energy, because bonding energies and the surrounding gas are absent from the model.

For an oxide with formal ionic charges $\pm2e$ and area $A$ per surface ion, $\sigma=2e/A$. The required reduction per surface cell is

$$
\delta_*A=\frac{2e}{4}=\frac e2 .
$$

One way to supply it is to remove one outer cation in four from the top face and one outer anion in four from the bottom face. The remaining ions then have average charge densities of magnitude $3\sigma/4$. On the anion face, an alternative is to attach one proton to every second surface oxygen, which adds $+e/2$ per cell.

The same number follows from counting bond electrons. A divalent cation supplies $2/4=1/2$ electron to each of its four bonds. If cleavage leaves this half electron in the broken bond, the surface cation has charge $2e-e/2=3e/2$, three quarters of its formal value. The oxygen atom supplies $6/4=3/2$ electrons per bond, so its broken bond lacks half an electron of being full. The cleaved neutral faces are thus compensated by partly filled surface states. Removing ions or attaching protons can provide the same charge without partly filled states.

Vacancies are discrete, whereas the derivation used uniform planes. The replacement was tested by summing the potentials of point ions on an ideal wurtzite lattice, with the vacancies in a regular $2\times2$ pattern. The potentials were taken three lateral lattice constants $a$ beyond each face. In units of $4\pi\sigma R_1$, complete outer planes gave steps of 1.9996 and 2.9990 for two and three bilayers, against the predicted 2 and 3. With quarter vacancies the steps were 0.7498 and 0.7497, against the predicted 3/4. The differences, up to 0.001, come from extrapolating finite sums to infinite lateral size. The lateral average of each lattice plane is that of a uniform sheet, and the remaining lateral variation decays exponentially with distance from the face. The growth with thickness is removed for discrete ions too.

### 5. A ZnO film

The following inputs are chosen for the example, close to typical values for ZnO: $a=0.325$ nm, $c=0.52$ nm, gap $3.4$ eV, static dielectric constant $\varepsilon=8.5$ and electron mass $0.28\,m$. The temperature is 300 K. Here $c/a=1.60$ is below the value 1.633 of regular tetrahedra, so the ratio $R_2/R_1=3$ is imposed rather than implied by these inputs. The ideal ratio is first retained, so

$$
R_1=\frac{0.52}{8}=0.065\ {\rm nm},\qquad
R_2=3R_1=0.195\ {\rm nm}.
$$

The area per surface ion is $A=\sqrt3a^2/2=0.09147\ {\rm nm^2}$. With formal charges,

$$
\sigma=\frac{2e}{A}=350\ \mu{\rm C/cm^2},
\qquad
\delta_*=\frac{350.3}{4}=87.6\ \mu{\rm C/cm^2}.
$$

This equals $5.47\times10^{14}$ elementary charges per cm². The outer planes keep $263\ \mu{\rm C/cm^2}$.

**Without compensation.** At $\delta=0$ the mean field has magnitude $4\pi R_1\sigma/(R_1+R_2)=4\pi\delta_*$. In SI units $4\pi\delta_*$ becomes $\delta_*/\epsilon_0$, which is 989 MV/cm. Over one bilayer period of 0.26 nm this is 25.7 V. Static screening lowers the values to 116 MV/cm and 3.03 V. The screened voltage would reach the gap after

$$
\frac{3.4\ {\rm V}}{11.64\ {\rm V/nm}}=0.29\ {\rm nm}.
$$

A macroscopic dielectric constant is unreliable at this distance. The estimate does show that an uncompensated film a few nanometres thick is untenable within this model: charge would move between its faces before the full voltage could build up. Rigid planes are assumed here. A real film of only a few layers can instead flatten every bilayer, so that $R_1$ and with it the dipole go toward zero.

**Finite thickness.** A film of 38 bilayers has $t=9.69$ nm. Zero total step requires $\delta/\sigma=38/149=0.2550$. As a simple limit for electronic transfer, suppose instead that charge flows until the band bending across the film equals the gap voltage $V_g=3.4$ V. In $V_N=4\pi[R_2\delta_*-t\eta_N]$ the constant part, 2.27 V after screening, is present without any mean field and does not bend the bands; only the term $-4\pi t\eta_N$ does. Setting $-4\pi t\eta_N=\varepsilon V_g$, the reduction is smaller than $\delta_*$ by

$$
\frac{\Delta\delta}{\sigma}=\frac{\varepsilon V_g}{4\pi\sigma t}=0.0075,
$$

which gives $\delta/\sigma=0.2425$. The two values lie 2 percent above and 3 percent below one quarter, relative to one quarter. Equating the total step, constant part included, with the gap would give 0.2475, but the bands would then be bent by only about a third of the gap. Surface states inside the gap would start the transfer earlier, so the second value is only an estimate.

**Non-ideal spacing.** Let the axial bond length be $uc$. Then $R_2=uc$, $R_1=(1/2-u)c$, and the general formula becomes

$$
\frac{\delta_*}{\sigma}=\frac{(1/2-u)c}{c/2}=1-2u .
$$

The ideal value $u=3/8$ returns one quarter. As an example, take $u=0.382$, slightly above the ideal value; this gives 0.236. The departure from one quarter is $2(u-3/8)$, so the leftover charge found below is sensitive to small changes in $u$. If vacancies still remove one quarter, they overcompensate by

$$
(0.250-0.236)\sigma=0.014\times350.3=4.9\ \mu{\rm C/cm^2},
$$

or about $3.1\times10^{13}$ charges per cm². The excess is negative on the cation face and positive on the anion face. Mobile electrons that cancel it would therefore gather at the anion face, with positive charge needed at the cation face.

With static screening, the leftover charge produces a field of 6.5 MV/cm, which drops 3.4 V over 5.2 nm. To see how strongly the gap suppresses tunnelling in this field, take a triangular barrier of height $E_g=eV_g$ in a field $F$. The exponent is

$$
\begin{aligned}
S&=\frac2\hbar\int_0^{E_g/eF}\sqrt{2m^*(E_g-eFx)}\,dx\\
&=\frac{2\sqrt{2m^*E_g}}{\hbar}\,\frac{E_g}{eF}\int_0^1\sqrt{1-s}\,ds\\
&=\frac{4\sqrt{2m^*}\,E_g^{3/2}}{3\hbar eF}\approx35,
\end{aligned}
$$

where $s=eFx/E_g$, the last integral is $2/3$, and $m^*=0.28\,m$. In this one-band estimate the factor $e^{-S}$ is of order $10^{-15}$. For tunnelling between the valence and conduction bands, the decay constant should vanish at both band edges. A simple form with this property replaces $\sqrt{1-s}$ by $\sqrt{s(1-s)}$, whose integral is $\pi/8$. With the same mass this gives $S\approx20$ and a factor of order $10^{-9}$. Such tunnelling needs a film thicker than 5.2 nm, and the size of the factor depends strongly on the band model. A small factor does not mean that the field persists. The attempt rate is of the order of the Bloch frequency $eFc/h\approx10^{14}\ {\rm s^{-1}}$, so a factor of $10^{-9}$ still gives about $10^{5}$ events per second for a state, and the field would begin to fall in far less than a second. Defect-assisted paths and avalanche breakdown are not included here.

**Mobile carriers.** In a parabolic two-dimensional band with two spin states, the areal density is $n=2\pi k_F^2/(2\pi)^2=k_F^2/2\pi$. The Fermi energy above the band edge is therefore

$$
E_F=\frac{\hbar^2k_F^2}{2m^*}=\frac{\pi\hbar^2n}{m^*}.
$$

If electrons in this band carried all of $\delta_*$, $E_F$ would be 4.7 eV. That exceeds the gap, so the parabolic single-band description fails for such a layer. For the leftover charge alone, held in a single subband, $E_F=0.26$ eV, about ten times the thermal energy of 0.026 eV at 300 K. Such a layer would be degenerate, and Boltzmann statistics would not apply to it. In a real film, electrons of this density can also fill higher subbands, which lowers $E_F$ measured from the lowest one.

**Relation to real films.** The lattice parameters, gap and dielectric constant are near typical ZnO values, but the rigid formal charges are an idealization. Real ZnO surfaces can obtain compensating charge from missing ions, step edges and adsorbed hydrogen, in proportions that depend on preparation. Among the omissions sized here, the non-ideal spacing moves the required reduction from 87.6 to about $83\ \mu{\rm C/cm^2}$, or 6 percent of the ideal value. Electronic polarization of the ions can change this correction and has not been calculated. The leftover charge is therefore an estimate of size, not a predicted spontaneous polarization or channel density. For a device, the quarter rule fixes the large ionic part of the surface charge; the carrier density also depends on the small remainder, on doping and on adsorbates. Further digits are given in the numerical output.

## Computed values

```
long/short spacing ratio, ideal tetrahedra: 3.0000
reduction/sigma, short gap outermost: 0.250000
reduction/sigma, long gap outermost: 0.750000
reduction/sigma, outer planes shifted inward: 0.250000
reduction/sigma at minimum field energy: 0.25000
point-ion potential steps in units of 4 pi sigma R1:
  full outer planes, 2 and 3 bilayers: 1.9996, 2.9990
  quarter vacancies, 2 and 3 bilayers: 0.7498, 0.7497
ZnO inputs (rough typical values):
  a = 0.325 nm, c = 0.52 nm, u = 0.382
  gap = 3.4 eV, static dielectric constant = 8.5
  electron mass = 0.28 m, temperature = 300 K
area per surface ion: 0.09147 nm2
ideal R1, R2: 0.0650, 0.1950 nm
plane charge sigma: 350.3 uC/cm2
required reduction delta: 87.6 uC/cm2
required reduction delta/e: 5.466e+14 cm^-2
reduction per surface cell: 0.5000 e
charge left on outer plane: 262.7 uC/cm2
uncompensated mean field, unscreened: 989.1 MV/cm
uncompensated mean field, screened: 116.4 MV/cm
uncompensated voltage per bilayer, unscreened: 25.72 V
uncompensated voltage per bilayer, screened: 3.03 V
thickness where screened voltage reaches gap: 0.292 nm
film of 38 bilayers, thickness: 9.69 nm
  reduction/sigma for zero potential step: 0.25503
  reduction/sigma for step equal to gap: 0.24749
reduction/sigma for non-ideal u: 0.2360
leftover charge, quarter vacancies: 4.90 uC/cm2
leftover charge/e: 3.061e+13 cm^-2
leftover screened field: 6.52 MV/cm
thickness where leftover drops the gap: 5.22 nm
tunnelling exponent in leftover field: 34.8
Fermi energy, all delta as electrons: 4.67 eV
Fermi energy, leftover as electrons: 0.262 eV
thermal energy kT: 0.0259 eV
```
